Excitons with fractional occupations: symmetrized pair Hamiltonian, population inversion and gain

**1. What symmetry fixes**

Take two levels v and c with occupations f_v and f_c. If f_v = f_c, the density matrix in this two-level space is a multiple of the unit matrix, and no rotation of the levels changes it. A weak field that mixes v and c then produces no coherence. The equation of motion is linear in the density matrix for a given field, so the source of coherence must be proportional to

F = f_v − f_c.

In mean-field theory the electron-hole interaction enters as an additional field, so it carries the same factor F. The pair energy Δ does not, because it is the frequency at which an existing coherence precesses. As F is dimensionless, the expected form is

H = Δ + F × (interaction).

A product of two Hermitian matrices is generally not Hermitian. Square roots of F repair this when F > 0. When F changes sign, a sign matrix is left over, and it carries the gain.

**2. Equation of motion**

Atomic units are used in the algebra, so ħ = 1. The state is described by a one-particle density matrix ρ with a static mean field:

i dρ/dt = [h[ρ], ρ].

The reference state ρ⁰ is diagonal in the quasiparticle states, with occupations f_nk. It is stationary, so h[ρ⁰] is diagonal in the same states. Its eigenvalues ε_nk are the energies in the presence of the carriers, not those of the empty crystal.

Let t = (v,c,k) label a vertical pair, v being the lower level. Write y_t for the first-order change of ρ_ck,vk, and Δ_t = ε_c − ε_v. The first-order part of the commutator is

[h, ρ]_cv = ε_c y − y ε_v + δh_cv f_v − f_c δh_cv = Δ y + F δh_cv.

For a diagonal element the same calculation gives δh_nn f_n − f_n δh_nn = 0, so populations do not change at first order.

The field δh is the external perturbation U plus the induced mean field. With k-point weights w_k that sum to 1,

δh_t = U_t + Σ_t' K_tt' w_t' y_t',  K = K†.

Here the coupling of y to its complex-conjugate partners ρ_vc has been dropped, which is the Tamm-Dancoff approximation. Treating Δ, F and w as diagonal matrices,

i dy/dt = H y + F U,  H = Δ + F K w.

For f_v = 1 and f_c = 0 this is the usual resonant Bethe-Salpeter problem. If F_t = 0, pair t has neither a source nor a coupling to the others. It stays at y_t = 0 and can be deleted. From here on all F_t are nonzero.

**3. Symmetrization**

Define the diagonal matrices

η = sign F,  R = (w|F|)^½,  S = (|F|/w)^½,

and set y = S x. The diagonal Δ commutes with S. For the interaction,

(S⁻¹ F K w S)_tt' = (w_t/|F_t|)^½ F_t K_tt' w_t' (|F_t'|/w_t')^½ = η_t R_t K_tt' R_t',

because F_t/|F_t|^½ = η_t |F_t|^½ and w_t'/w_t'^½ = w_t'^½. The transformed Hamiltonian is therefore

H̃ = S⁻¹ H S = Δ + η B,  B = R K R = B†.

The sampling weight and the occupation difference enter through the same square root.

There are three cases.

- All F > 0: η = 1 and H̃ = Δ + B is Hermitian.
- All F < 0: η = −1 and H̃ = Δ − B is again Hermitian, with the interaction reversed in sign.
- Both signs: (ηB)† = Bη, which differs from ηB whenever B couples pairs of opposite sign.

In each case η² = 1 gives

η H̃ = ηΔ + B = Δη + B = H̃† η.

This is pseudo-Hermiticity with metric η. The relation itself holds without inversion too. What partial inversion changes is that the metric becomes indefinite, so x†ηx can be positive, negative or zero.

**4. Eigenvalues**

Let M = ηH̃ = ηΔ + B, which is Hermitian. Multiplying H̃x = Ωx by η gives M x = Ω η x. For two modes λ and κ, evaluate x_κ† M x_λ by acting to the right and to the left:

(Ω_λ − Ω_κ*) x_κ† η x_λ = 0.

For κ = λ, a mode with complex Ω must have x†ηx = 0. Moreover H̃† = ηH̃η is similar to H̃, so the spectrum is closed under complex conjugation. Eigenvalues are thus real or come in conjugate pairs.

Two pairs, the first normal and the second inverted, show the mechanism. With the diagonal interaction absorbed in A₁ and A₂,

H̃ = [[A₁, b], [−b*, A₂]],

and the characteristic equation is (A₁ − Ω)(A₂ − Ω) + |b|² = 0, so

Ω = (A₁ + A₂)/2 ± [(A₁ − A₂)²/4 − |b|²]^½.

For two normal pairs the sign before |b|² would be plus and the levels would repel. Here they attract, and they become complex when |b| > |A₁ − A₂|/2.

Take A₁ = 1.8 eV, A₂ = 1.6 eV, F = ±0.6 and w = 0.5. With |K₁₂| = 0.2 eV, |b| = 0.5 × 0.6 × 0.2 = 0.06 eV, and the root is (0.0100 − 0.0036)^½ = 0.08 eV. The modes lie at 1.78 and 1.62 eV. With |K₁₂| = 0.5 eV, |b| = 0.15 eV exceeds the threshold of 0.10 eV, and the modes are 1.70 ± 0.11i eV.

**5. Absorption and gain**

Let the field be E e^(−iωt) plus its complex conjugate, with U = −E d for the first part and d_t the dipole matrix element. A phenomenological dephasing rate γ is added to every pair, so that z = ω + iγ. The equation of motion becomes (z − H) y = −F d E, or

y = (H − z)⁻¹ F d E.

The resonant polarization amplitude is Σ w d* y = χE, hence

χ = d† w (H − z)⁻¹ F d.

Insert H = S H̃ S⁻¹ and let D = R d. Since wS = R and S⁻¹F = ηR,

χ = D† (H̃ − z)⁻¹ η D = D† G D,  G = (M − zη)⁻¹.

The last step uses η = η⁻¹ and (H̃ − z)⁻¹η⁻¹ = [η(H̃ − z)]⁻¹.

The mean power taken from the field is −⟨p dE/dt⟩. With p = χE e^(−iωt) + c.c., this average is 2ω|E|² Im χ. Positive Im χ is absorption and negative Im χ is gain.

To find the sign, write

G − G† = G† [(M − z*η) − (M − zη)] G = 2iγ G† η G.

With x = GD, the pair amplitude for unit field is y = Sx, and therefore

Im χ = γ x†ηx = γ Σ_t w_t |y_t|²/F_t.

Each inverted pair contributes negatively and each normal pair positively. In this model gain is therefore impossible without inversion, whatever the interaction. With inversion, the sign at a given frequency depends on which pairs dominate the response.

If all modes are real and complete, they can be normalized to x_λ†ηx_κ = s_λ δ_λκ with s_λ = ±1. Completeness then reads Σ s_λ η x_λ x_λ† = 1. Since (M − zη)x_λ = (Ω_λ − z)ηx_λ, we have Gηx_λ = x_λ/(Ω_λ − z), and

χ = Σ_λ s_λ |D†x_λ|²/(Ω_λ − z).

A mode with s = −1 and nonzero dipole strength gives a negative Lorentzian. Gain thus comes from real modes of negative norm and needs no complex eigenvalue.

A complex pair means something else. One member grows as e^(Γt) with Γ = Im Ω, even without a driving field. If Γ > γ, the assumed state is unstable and has no steady linear spectrum.

**6. Quasi-equilibrium**

Suppose each band has a Fermi distribution at the same temperature T, with chemical potentials μ_c and μ_v, and let μ = μ_c − μ_v. The Fermi function decreases, so f_v > f_c holds when ε_v − μ_v < ε_c − μ_c, that is, when Δ > μ. Hence η = sign(Δ − μ), and

P ≡ M − μη = η(Δ − μ) + B = |Δ − μ| + B.

Each mode obeys P x = (Ω − μ) η x, so

x†Px = (Ω − μ) x†ηx.

If P is positive definite, the left side is positive and x†ηx cannot vanish. By section 4, Ω is real, and s = sign(Ω − μ). Modes below μ amplify and modes above μ absorb, with the interaction included.

The modes are complete, because u = P^½x turns the problem into that of the Hermitian matrix P^(−½)ηP^(−½), with eigenvalue 1/(Ω − μ). This matrix has as many negative eigenvalues as η, by Sylvester's law of inertia. There are therefore as many gain modes as inverted pairs.

Multiplying P by |Δ − μ|^(−½) on both sides shows that P > 0 is equivalent to

1 + φ^½ K φ^½ > 0,  φ = wF/(Δ − μ),

on a grid with no point at Δ = μ. The function φ is positive and smooth through the inversion edge, although R has a cusp there.

For a contact attraction K = −U₀ the condition is U₀ Σφ < 1. At Δ = μ the two levels have the same offset from their chemical potentials, ε_c − μ_c = ε_v − μ_v. Suppose this offset is zero, so that the electron and hole Fermi surfaces coincide, as in the chain of section 7. On cooling, F then tends to ±1 on either side of the edge and φ to w/|Δ − μ|. Its Brillouin-zone integral diverges logarithmically if the density of pair states at μ is finite and nonzero, so in the continuum any contact attraction eventually violates the condition. If the offset is not zero, f_v and f_c both tend to 0 or both to 1 near the edge, F vanishes there, and the integral stays finite. On a finite grid the sum stays finite.

Loss of positivity removes the guarantee of real modes. It does not by itself prove that a complex pair exists.

**7. A worked chain**

Consider a spinless two-band chain with lattice constant a = 5 Å, dipole 1 e·Å and

Δ_k = 1.5 + 1.0 (1 − cos ka) eV,
K_kk' = −[0.5 + 0.2 cos((k − k')a)] eV.

The bands lie at ±Δ/2, with μ_c = −μ_v = μ/2 and μ = 1.7 eV. These are the energies of the populated state, held fixed as T varies. The orbitals do not depend on k and only screened exchange is kept, so ρ_cv and ρ_vc do not couple at first order. The Tamm-Dancoff form is then exact for the linear response of this model.

For these symmetric bands f_v = 1 − f_c, which gives F = tanh[(Δ − μ)/(4kT)].

*Hot carriers, kT = 0.10 eV.* At the band edge F = tanh(−0.2/0.4) = −0.46. Inversion requires cos ka > 0.8, or |ka| < 0.644, a fraction 0.644/π = 0.205 of the zone. On 400 k-points this is 82 points, and the program finds 82 modes of negative norm. The lowest eigenvalue of 1 + φ^½Kφ^½ is 0.24, so all modes are real.

With an empty conduction band and the same Δ, the exciton is bound by 0.154 eV. In the hot plasma no mode lies below the band edge at 1.500 eV. Among inverted pairs the product FK is positive, so the attraction acts there as a repulsion.

With γ = 0.03 eV, the extrema of Im χ, in e²Å²/eV per cell, are:

- gain: −2.73 at 1.62 eV, against −1.31 at 1.51 eV for free pairs;
- absorption: 2.06 at 1.85 eV, against 3.31 at 3.48 eV for free pairs.

For this γ the interaction roughly doubles the peak gain, 2.73/1.31 = 2.1, and both extrema lie closer to μ than for free pairs. The free-pair extrema sit at the band edges, where the density of pair states diverges, so their heights and this ratio depend on γ. The contact part of the kernel shows how this can happen. For K = −U₀ and constant d, y = F(d + U₀Σwy)/(Δ − z) for unit field. Summing over k and solving for Σwy gives

χ = d² X/(1 − U₀X),  X = Σ wF/(Δ − z),
Im χ = d² Im X/|1 − U₀X|².

At z = μ, X = Σφ. Normal and inverted pairs both add positively, which brings the denominator close to zero as the stability limit is approached. That this also accounts for the peaks of the full kernel is an interpretation, since the program does not separate its two parts.

The broadened spectrum changes sign at 1.706 eV rather than at μ = 1.700 eV. The sign rule concerns the modes, and the Lorentzian tails of gain and absorption modes overlap near μ.

*Cold carriers, kT = 0.03 eV.* The lowest stability eigenvalue is −0.55, and one complex pair appears, with Ω = 1.722 ± 0.079i eV. The amplitude of the growing member increases by a factor e in ħ/Γ = 8.3 fs. Its rate exceeds γ, so the dephasing assumed above would not suppress it. Electron-hole coherence builds up spontaneously, which is the onset of pairing. Linear theory describes the start of this growth, not the state it leads to.

Positivity is lost at kT = 0.066 eV, or 764 K. The program confirms a growing mode at 0.8 times this temperature and none at 1.05 times.

**8. Brillouin-zone sampling**

A finite grid replaces the pair continuum by discrete poles. For a smooth spectrum their spacing must be below γ. Here it is at most 1.0 × 2π/400 = 0.016 eV. At five test frequencies, a Gauss-Legendre grid with unequal weights reproduces χ to a relative difference below 10⁻⁵, which tests the placement of w in H.

The growth rate of the cold plasma depends on the number N of k-points as follows:

- N = 6: 0
- N = 10: 0.126 eV
- N = 20: 0.096 eV
- N = 40: 0.0793 eV
- N = 160: 0.0793 eV

An independent root of the continuum integrals also gives 0.0793 eV. Ten points overestimate the rate by about 60%, and six points miss the instability.

The six-point grid also shows that lost positivity need not produce complex modes. Its two points nearest the zone centre have Δ = 1.634 eV. Together they contribute (2/6) tanh(0.066/0.12)/0.066 ≈ 2.53 eV⁻¹ to Σφ, so U₀Σφ exceeds 0.5 × 2.53 ≈ 1.26. The contact part alone violates the condition, and the remaining attraction can only lower the smallest eigenvalue further. Yet all modes on this grid are real. A real spectrum on a coarse grid is therefore no evidence of a stable state. The stability eigenvalue and the growth rate should both be followed as the grid is refined.

**9. Range of validity**

The derivation assumes a stationary reference state, a static Hermitian kernel and negligible resonant-antiresonant coupling. Frequency-dependent screening and carrier collisions lie outside it, apart from the constant γ. The sign rule at μ also needs Fermi distributions with a common temperature. For other occupations the identity Im χ = γ Σ w|y|²/F still holds, but no single frequency need separate gain from absorption. The numerical check integrates the nonlinear density-matrix equation after a weak kick and agrees with H for both the hot and the cold plasma.

What the check program prints

The listing of the program is left out; the values it computed are these.

```
Gap, pair-band half width: 1.50, 1.00 eV
Interaction U0, U1: 0.50, 0.10 eV
Chemical-potential separation mu: 1.70 eV
kT hot, cold: 0.100, 0.030 eV
Broadening gamma: 0.030 eV; dipole: 1.0 e*angstrom
Lattice constant: 5.0 angstrom; k-points: 400
Electrons per cell hot, cold: 0.1917, 0.1965
Electron line density hot: 0.0383 1/angstrom
Two pairs: levels 1 and 2 = 1.80, 1.60 eV; F = 0.6, -0.6; w = 0.5
  |K12| = 0.20 eV, |b| = 0.060 eV: modes 1.7800+0.0000i, 1.6200+0.0000i eV
  |K12| = 0.50 eV, |b| = 0.150 eV: modes 1.7000+0.1118i, 1.7000-0.1118i eV
Empty-band contact exciton binding: 0.11803 eV
Empty-band exciton energy, full W: 1.34617 eV
Empty-band exciton binding, full W: 0.15383 eV
Hot: F at lowest pair energy: -0.4621
Hot: inverted k-points, gain modes: 82, 82
Hot: lowest mode energy: 1.50003 eV
Hot: largest |Ht - Ht^T| element: 1.799e-03 eV
Im chi in e^2 angstrom^2/eV per cell, hot plasma:
  gain peak, interacting: -2.7343 at 1.619 eV
  gain peak, free pairs: -1.3102 at 1.514 eV
  absorption peak, interacting: 2.0589 at 1.845 eV
  absorption peak, free pairs: 3.3138 at 3.482 eV
  broadened gain-to-absorption crossing: 1.7062 eV
  uniform vs Gauss-Legendre, max rel. diff.: 5.4e-06
Lowest stability eigenvalue hot, cold: 0.2375, -0.5495
Critical kT: 0.06581 eV = 764 K
Cold growing mode, grid: 1.722165+0.079290i eV
Cold growing mode, continuum: 1.722165+0.079290i eV
Cold amplitude e-folding time: 8.30 fs
Cold growth rate against number of k-points:
  N =   6: 0.000000 eV
  N =  10: 0.126064 eV
  N =  20: 0.096048 eV
  N =  40: 0.079283 eV
  N =  80: 0.079281 eV
  N = 160: 0.079290 eV
Propagation time: 26.33 fs, 60 k-points
  |p(end)|/|p(start)| hot, cold: 0.0419, 14.9483
  nonlinear vs linear, rel. error: 1.4e-05, 8.1e-07
all good
```
